# Why Lateral Overgrowth Does Not Guarantee a Defect-Free Film: a numerical check

```python
"""
Coalescence of tilted wings in lateral epitaxial overgrowth.
Result under test: wings leaning by tau in opposite senses about the stripe
axis meet with misorientation theta = 2 tau. A relaxed seam of height h holds
N = 2 h sin(theta/2) / b edge dislocations running along the stripe. Bending
of free wings avoids them only below an onset height h1, with approximately
    h1^2 = 2 w b ln(rho h1 / r0) / (pi theta).
Axes: x across stripes, y along stripes, z up. b Burgers vector length,
w wing width, r0 core radius, rho outer cutoff of the line energy divided by h.
E' = 2 mu / (1 - nu) is the plane-strain modulus. Energies per unit stripe
length are divided by E' and so have the unit nm^2. Lengths are in nm.
"""
import numpy as np
from scipy.constants import degree
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.transform import Rotation

# Rough typical values for GaN stripes along [1-100]
b = 0.319
window, w, height = 5000.0, 5000.0, 5000.0
period = window + 2 * w
tau = 0.1 * degree
theta = 2 * tau
phi_z = 0.02 * degree          # relative in-plane rotation of the two wings
template_density = 1e9         # cm^-2
r0 = b / 4
PER_NM2_TO_PER_CM2 = 1e14

# ---- Closure failure across the seam, from finite rotation matrices ----
left = Rotation.from_rotvec([0, tau, 0]).as_matrix()
right = Rotation.from_rotvec([0, -tau, 0]).as_matrix()
closure_z = (left.T - right.T) @ np.array([0, 0, height])
closure_y = (left.T - right.T) @ np.array([0, height, 0])
spacing = b / (2 * np.sin(theta / 2))
n_geometric = height / spacing
assert abs(abs(closure_z[0]) / b - n_geometric) < 1e-8 * n_geometric
assert np.linalg.norm(closure_z[1:]) < 1e-9 * height
assert np.linalg.norm(closure_y) < 1e-9 * height
left_z = Rotation.from_rotvec([0, 0, phi_z / 2]).as_matrix()
right_z = Rotation.from_rotvec([0, 0, -phi_z / 2]).as_matrix()
closure_thread = (left_z.T - right_z.T) @ np.array([0, height, 0])
thread_spacing = b / phi_z
assert abs(abs(closure_thread[0]) / b * thread_spacing / height - 1) < 1e-6

# ---- Wall of edge dislocations: rotation jump and decay of strain ----
NU = 0.2
SITES = np.arange(-20000, 20001, dtype=float)   # wall with b = spacing = 1


def displacement(x, z, sites):
    """Displacements of edge dislocations at (0, sites), b = 1 along x."""
    dz = z - sites
    r2 = x * x + dz * dz
    ux = (np.arctan(dz / x) + x * dz / (2 * (1 - NU) * r2)) / (2 * np.pi)
    uz = -((1 - 2 * NU) * np.log(r2) + (x * x - dz * dz) / r2)
    return ux, uz / (8 * np.pi * (1 - NU))


def rotation_and_strain(x, z, sites, step=1e-4):
    """Rotation, shear strain and strain xx by central differences."""
    xp, xm = displacement(x + step, z, sites), displacement(x - step, z, sites)
    zp, zm = displacement(x, z + step, sites), displacement(x, z - step, sites)
    ux_x = np.sum(xp[0] - xm[0]) / (2 * step)
    uz_x = np.sum(xp[1] - xm[1]) / (2 * step)
    ux_z = np.sum(zp[0] - zm[0]) / (2 * step)
    return (uz_x - ux_z) / 2, (uz_x + ux_z) / 2, ux_x


wall_right = rotation_and_strain(2.0, 0.3, SITES)
wall_left = rotation_and_strain(-2.0, 0.3, SITES)
single = rotation_and_strain(2.0, 0.3, np.array([0.0]))
rotation_jump = abs(wall_right[0] - wall_left[0])
assert abs(rotation_jump - 1) < 1e-3
assert abs(wall_right[1]) < 0.01 * abs(single[1])
assert abs(wall_right[2]) < 1e-3

# ---- Energy of the wall per dislocation, in units of E' b^2 / (8 pi) ----
def wall_shear(x):
    return np.sum(x * (x * x - SITES**2) / (x * x + SITES**2) ** 2)


core_test = 0.01
wall_work = (quad(wall_shear, core_test, 0.3)[0] + quad(wall_shear, 0.3, 5)[0])
wall_formula = 1 + np.log(1 / (2 * np.pi * core_test))
assert abs(wall_work - wall_formula) < 3e-3     # finite wall and finite core

# ---- Coherent bending: least energy that removes both wing tilts ----
cells = 400
dx = 2 * w / cells
x_mid = (np.arange(cells) + 0.5) * dx
# Conditions: total rotation 2 tau, and both seeds at the same height.
constraints = np.array([np.full(cells, dx), (2 * w - x_mid) * dx])
curvature = np.linalg.lstsq(constraints, np.array([theta, tau * 2 * w]),
                            rcond=None)[0]
bending_numeric = height**3 / 24 * np.sum(curvature**2) * dx
coherent_energy = height**3 * theta**2 / (48 * w)
assert abs(bending_numeric / coherent_energy - 1) < 1e-6

# ---- Edge dislocation at mid-height of a free plate, half thickness 1 ----
# The bulk stress is sigma_ij with amplitude A = E' b / (4 pi). A correcting
# stress function cos(kx) [P sinh kz + Q kz cosh kz] / k^2 frees both faces.
k_test = 1.3
normal_ft = 2 * quad(lambda x: (x * x - 1) / (x * x + 1) ** 2, 0, np.inf,
                     weight='cos', wvar=k_test)[0]
shear_ft = 2 * quad(lambda x: x * (x * x - 1) / (x * x + 1) ** 2, 0, np.inf,
                    weight='sin', wvar=k_test)[0]
assert abs(normal_ft + np.pi * k_test * np.exp(-k_test)) < 1e-6
assert abs(shear_ft - np.pi * (1 - k_test) * np.exp(-k_test)) < 1e-6


def plate_coefficients(s):
    """P and Q in units of A pi, for wave number s."""
    sh, ch, decay = np.sinh(s), np.cosh(s), np.exp(-s)
    q = (s * decay * ch - (1 - s) * decay * sh) / (sh * ch - s)
    p = -(s * decay + q * s * ch) / sh
    return p, q


def cut_integrand(s):
    """Correcting stress xx integrated from mid-height to the face."""
    p, q = plate_coefficients(s)
    return (p * np.cosh(s) + q * (np.cosh(s) + s * np.sinh(s)) - p - q) / s


def moment_integrand(s):
    """Section moment at x = 0 of the correcting stress, over 2 A."""
    p, q = plate_coefficients(s)
    slope = p * np.cosh(s) + q * (np.cosh(s) + s * np.sinh(s))
    value = p * np.sinh(s) + q * s * np.cosh(s)
    return (s * slope - value) / s**2


S_MIN = 1e-3


def integrate_spectrum(function):
    total = quad(function, S_MIN, 2, limit=200)[0]
    total += quad(function, 2, 30, limit=200)[0]
    return total + S_MIN * function(S_MIN)


# The bulk field has moment -2 A at x = 0; the free plate must have none.
assert abs(integrate_spectrum(moment_integrand) - 1) < 1e-4
image_term = integrate_spectrum(cut_integrand)
rho = 0.5 * np.exp(-image_term)
p_small, q_small = plate_coefficients(S_MIN)
far_bend = 0.5 * (p_small * np.sinh(S_MIN)
                  + q_small * (2 * np.sinh(S_MIN) + S_MIN * np.cosh(S_MIN)))


def bend_by_dislocation(fraction):
    """Plate bend times h / b for a dislocation at height fraction * h."""
    return 6 * fraction * (1 - fraction)


assert abs(far_bend - bend_by_dislocation(0.5)) < 0.01
even_sites = (np.arange(50) + 0.5) / 50
assert abs(np.mean(bend_by_dislocation(even_sites)) - rotation_jump) < 2e-3

# ---- Onset of the first dislocation ----
def first_dislocation_cost(h, angle, core):
    relief = 1.5 * b / h
    bending_change = h**3 / (48 * w) * ((angle - relief) ** 2 - angle**2)
    return bending_change + b * b / (8 * np.pi) * np.log(rho * h / core)


def onset(angle, core=r0):
    return brentq(first_dislocation_cost, 50, 1e5, args=(angle, core))


h1 = onset(theta)
log_factor = np.log(rho * h1 / r0)
h1_leading = np.sqrt(2 * w * b * log_factor / (np.pi * theta))
assert abs(h1_leading / h1 - 1) < 0.05      # neglects square of the relief
assert h1 < height

# ---- Relaxed seam: wall energy plus residual bending ----
# The wall is treated as infinite and evenly spaced, with a cut along x. For the
# same r0 this cut gives E' b^2 / (8 pi) more per line than the vertical cut
# used for the onset, so the relaxed energy and the energy ratio are rough.
def seam_energy(wall_angle):
    line = 1 + np.log(b / (2 * np.pi * r0 * wall_angle))
    wall = height * b * wall_angle / (8 * np.pi) * line
    return wall + height**3 * (theta - wall_angle) ** 2 / (48 * w)


best = minimize_scalar(seam_energy, bounds=(theta / 2, theta),
                       method='bounded', options={'xatol': 1e-11})
residual = theta - best.x
residual_formula = (3 * w * b * np.log(b / (2 * np.pi * r0 * best.x))
                    / (np.pi * height**2))
assert abs(residual / residual_formula - 1) < 1e-3
assert best.fun < coherent_energy
n_relaxed = best.x * height / b

# ---- Elastic anisotropy: energy factor by angular integration ----
def energy_factor(c11, c33, c13, c44):
    """K in K b^2 ln(R/r0) / (4 pi), line along y and b along x."""
    c = np.zeros((2, 2, 2, 2))
    c[0, 0, 0, 0], c[1, 1, 1, 1] = c11, c33
    c[0, 0, 1, 1] = c[1, 1, 0, 0] = c13
    c[0, 1, 0, 1] = c[0, 1, 1, 0] = c[1, 0, 0, 1] = c[1, 0, 1, 0] = c44
    total = 0.0
    angles = np.arange(400) * 2 * np.pi / 400
    for angle in angles:
        m = np.array([np.cos(angle), np.sin(angle)])
        n = np.array([-np.sin(angle), np.cos(angle)])
        mm, mn, nm, nn = [np.einsum('i,ijkl,l->jk', u, c, v)
                          for u, v in ((m, m), (m, n), (n, m), (n, n))]
        total += (mm - mn @ np.linalg.inv(nn) @ nm)[0, 0]
    return total / len(angles)


# Isotropic case with mu = 1, nu = 0.25, hence lambda = 1
assert abs(energy_factor(3, 3, 1, 1) - 1 / 0.75) < 1e-8
C11, C33, C13, C44 = 390.0, 398.0, 106.0, 105.0    # GPa, rough GaN values
k_edge = energy_factor(C11, C33, C13, C44)
plate_modulus = C11 - C13**2 / C33
anisotropy_shift = np.sqrt(2 * k_edge / plate_modulus) - 1

registry_ratio = np.pi * h1 / (2 * w * log_factor)
root_shift = np.sqrt(1 + h1 / (2 * w)) - 1
thermal_change = 5e-6 * 1000        # rough expansion coefficient times 1000 K
inherited = template_density * window / period
new_threading = phi_z / (b * period) * PER_NM2_TO_PER_CM2
seam_line_density = n_geometric / (height * period) * PER_NM2_TO_PER_CM2

print("INPUTS (rough typical GaN values)")
print(f"Burgers vector length b: {b:.3f} nm; core radius r0: {r0:.4f} nm")
print(f"window, wing width, height: {window:.0f}, {w:.0f}, {height:.0f} nm")
print(f"stripe period: {period:.0f} nm")
print(f"tilt of each wing: {tau/degree:.2f} deg = {tau:.3e} rad")
print(f"misorientation theta: {theta/degree:.2f} deg = {theta:.3e} rad")
print(f"relative in-plane rotation: {phi_z/degree:.2f} deg = {phi_z:.3e} rad")
print(f"template threading density: {template_density:.1e} cm^-2")
print("SEAM GEOMETRY")
print(f"drop of wing edge, w tau: {w*tau:.2f} nm")
print(f"closure failure over full height: {abs(closure_z[0]):.2f} nm")
print(f"vertical spacing of seam dislocations: {spacing:.1f} nm")
print(f"seam dislocations, full relaxation: {n_geometric:.1f}")
print(f"seam line length per film volume: {seam_line_density:.2e} cm^-2")
print(f"spacing of threading lines along seam: {thread_spacing:.0f} nm")
print(f"new threading density, film average: {new_threading:.2e} cm^-2")
print(f"inherited density, film average: {inherited:.2e} cm^-2")
print("CHECKS OF THE DISLOCATION WALL (b = spacing = 1)")
print(f"rotation jump from summed fields: {rotation_jump:.5f} (expected 1)")
print(f"shear strain at x = 2, single line: {abs(single[1]):.2e}")
print(f"shear strain at x = 2, wall: {abs(wall_right[1]):.2e}")
print(f"wall energy, quadrature: {wall_work:.4f}; formula: {wall_formula:.4f}")
print("ELASTIC ALTERNATIVE")
print(f"plate bend times h/b, mid-height line: {far_bend:.4f} (expected 1.5)")
print(f"image term: {image_term:.4f}; outer cutoff / h, rho: {rho:.4f}")
print(f"logarithm at onset: {log_factor:.3f}")
print(f"onset height h1: {h1:.0f} nm = {h1/1000:.2f} um")
print(f"onset height, leading formula: {h1_leading:.0f} nm")
print(f"coherent seam energy / E' at full height: {coherent_energy:.3f} nm^2")
print(f"relaxed seam energy / E' at full height: {best.fun:.3f} nm^2")
print(f"coherent / relaxed energy: {coherent_energy/best.fun:.2f}")
print("SIZE OF NEGLECTED EFFECTS")
print(f"residual elastic bend: {residual:.2e} rad, {100*residual/theta:.1f} %")
print(f"seam dislocations after this correction: {n_relaxed:.1f}")
print(f"onset for r0 = b/2: {onset(theta, b/2):.0f} nm")
print(f"onset for r0 = b/8: {onset(theta, b/8):.0f} nm")
print(f"edge energy factor K: {k_edge:.1f} GPa")
print(f"anisotropic plate modulus: {plate_modulus:.1f} GPa")
print(f"onset shift by anisotropy, logarithm fixed: {100*anisotropy_shift:.1f} %")
print(f"registry energy / line energy, at most: {100*registry_ratio:.1f} %")
print(f"onset shift if root adds h1/2 to w, logarithm fixed: {100*root_shift:.1f} %")
print(f"change of b over 1000 K, rough: {100*thermal_change:.1f} %")
print(f"seam stretch for threading onset, rough: {onset(phi_z)/1000:.1f} um")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough typical GaN values)
Burgers vector length b: 0.319 nm; core radius r0: 0.0798 nm
window, wing width, height: 5000, 5000, 5000 nm
stripe period: 15000 nm
tilt of each wing: 0.10 deg = 1.745e-03 rad
misorientation theta: 0.20 deg = 3.491e-03 rad
relative in-plane rotation: 0.02 deg = 3.491e-04 rad
template threading density: 1.0e+09 cm^-2
SEAM GEOMETRY
drop of wing edge, w tau: 8.73 nm
closure failure over full height: 17.45 nm
vertical spacing of seam dislocations: 91.4 nm
seam dislocations, full relaxation: 54.7
seam line length per film volume: 7.29e+07 cm^-2
spacing of threading lines along seam: 914 nm
new threading density, film average: 7.30e+06 cm^-2
inherited density, film average: 3.33e+08 cm^-2
CHECKS OF THE DISLOCATION WALL (b = spacing = 1)
rotation jump from summed fields: 0.99993 (expected 1)
shear strain at x = 2, single line: 4.65e-02
shear strain at x = 2, wall: 1.14e-05
wall energy, quadrature: 3.7687; formula: 3.7673
ELASTIC ALTERNATIVE
plate bend times h/b, mid-height line: 1.4985 (expected 1.5)
image term: 1.4157; outer cutoff / h, rho: 0.1214
logarithm at onset: 7.758
onset height h1: 1537 nm = 1.54 um
onset height, leading formula: 1502 nm
coherent seam energy / E' at full height: 6.346 nm^2
relaxed seam energy / E' at full height: 1.321 nm^2
coherent / relaxed energy: 4.80
SIZE OF NEGLECTED EFFECTS
residual elastic bend: 3.23e-04 rad, 9.3 %
seam dislocations after this correction: 49.6
onset for r0 = b/2: 1463 nm
onset for r0 = b/8: 1607 nm
edge energy factor K: 163.6 GPa
anisotropic plate modulus: 361.8 GPa
onset shift by anisotropy, logarithm fixed: -4.9 %
registry energy / line energy, at most: 6.2 %
onset shift if root adds h1/2 to w, logarithm fixed: 7.4 %
change of b over 1000 K, rough: 0.5 %
seam stretch for threading onset, rough: 5.5 um
ALL CHECKS PASSED
```
